**Conventions first.** Jellium fills $x<0$ with a fixed positive background of density $n_0$; vacuum is $x>0$. Electrons have charge $-e$ and ground-state density $n(x)$. Fields vary as $e^{-i\omega t}$, and their variation along the surface is slow enough to be dropped. With $\omega_p^2=n_0e^2/(\varepsilon_0 m)$ and an induced number density $\delta n$ near the surface,

$$d_\perp=\frac{\int x\,\delta n\,dx}{\int\delta n\,dx},\qquad d_+=\frac{\int_0^\infty x\,\delta n\,dx}{\int\delta n\,dx},\qquad \lambda=\int_0^\infty\frac{n(x)}{n_0}\,dx .$$

The static value $x_0=d_\perp(0)$ is the image plane, because the outer linear potential extrapolates to the interior potential at the centroid of the screening charge.

**Dimensions.** At zero temperature the constants $\hbar$, $m$, $e^2/\varepsilon_0$ and $n_0$ leave $d_\perp=a_0 f(r_s,\omega/\omega_p)$, where $4\pi(r_sa_0)^3/3=1/n_0$. Thus $x_0/a_0$ and $\lambda/a_0$ depend on $r_s$ alone.

**The momentum balance, written out.** Take a slab $-L<x<0$ in a normal field $E$, with $\mathrm{Im}\,\omega>0$ and $L$ so large that disturbances die out between the faces. Let $\sigma$ be the extra electrons per area at the right face; the left face carries the mirrored deficit. Electron–electron forces cancel in the sum. The background force is $-m\omega_p^2(x+L/2)$ inside and constant outside, so

$$-\omega^2\sigma(L+2d_\perp)=-\omega_p^2\sigma(L+2d_\perp-2d_+)-\frac{eEn_0L}{m}.$$

The bulk displacement gives $\sigma=-eEn_0/[m(\omega_p^2-\omega^2)]$. What remains is

$$d_\perp(\omega)=\frac{\omega_p^2}{\omega_p^2-\omega^2}\,d_+(\omega).$$

**High frequency.** Free acceleration shifts the whole profile rigidly, so $\delta n/\sigma\to-n'(x)/n_0$. Integration by parts, with $xn\to0$ outside, gives $d_+\to\lambda$ and $d_\perp\to-\lambda\omega_p^2/\omega^2$.

**From limits to sum rules.** Causality makes $d_\perp$ analytic for $\mathrm{Im}\,\omega>0$, since $\sigma/E$ has no zero there. Assume also that any singularity at $\omega_p$ is weaker than a pole and that $\omega\,\mathrm{Im}\,d_\perp$ is integrable. Then

$$\mathrm{Re}\,d_\perp(\omega)=\frac2\pi\,\mathrm P\!\!\int_0^\infty\frac{\omega'\,\mathrm{Im}\,d_\perp(\omega')}{\omega'^2-\omega^2}\,d\omega',$$

and its two ends read

$$\int_0^\infty\omega\,\mathrm{Im}\,d_\perp\,d\omega=\frac\pi2\lambda\omega_p^2,\qquad \frac2\pi\int_0^\infty\frac{\mathrm{Im}\,d_\perp}{\omega}\,d\omega=x_0 .$$

**The integrands change sign.** The slab's dipole per area is $\varepsilon_0\omega_p^2E(L+2d_\perp)/(\omega_p^2-\omega^2)$. Apply a long pulse of finite duration whose spectrum vanishes at $\pm\omega_p$, with $L$ too large to be crossed meanwhile. The bulk term then takes up no energy, and work done on a ground state cannot be negative. Hence $\mathrm{Im}\,d_\perp\ge0$ below $\omega_p$ and $\le0$ above, while $\mathrm{Im}\,d_+\ge0$ on both sides. Two consequences follow:

$$\frac2\pi\int_0^\infty\frac{\mathrm{Im}\,d_+}{\omega}\,d\omega=x_0-\lambda\ge0,\qquad \int_0^{\omega_p}\mathrm{Im}\,d_\perp\,d\omega\ge\frac\pi2\lambda\omega_p .$$

The first is the dispersion relation for $d_+-\lambda$ at $\omega=0$. The second uses $\omega\le\omega_p$ in the first sum rule after its negative part is dropped.

**Leading corrections.** If $d_\perp$ is smooth at $\omega=0$, its imaginary part is odd and starts as $\gamma\omega$. Subtracting $\gamma$ under the integral, where $\mathrm P\int_0^\infty d\omega'/(\omega'^2-\omega^2)=0$, gives

$$d_\perp\simeq x_0+i\gamma\omega+b\,\omega^2,\qquad b=\frac2\pi\int_0^\infty\frac{\mathrm{Im}\,d_\perp/\omega-\gamma}{\omega^2}\,d\omega .$$

At the other end, if $M=(2/\pi)\int_0^\infty\omega\,\mathrm{Im}\,d_+\,d\omega$ is finite, $d_+\simeq\lambda-M/\omega^2$ and

$$d_\perp\simeq-\frac{\omega_p^2}{\omega^2}\left[\lambda+\frac{\lambda\omega_p^2-M}{\omega^2}\right].$$

The magnitudes of the two leading forms meet at $\omega_c=\omega_p\sqrt{\lambda/x_0}$, which does not exceed $\omega_p$.

**How $\lambda$ scales with density.** In Thomas–Fermi theory, $\varphi=(n/n_0)^{2/3}$ obeys $\ell^2\varphi''=\varphi^{3/2}-\Theta(-x)$, with $\ell^2=\varepsilon_0E_F/(e^2n_0)$ and $E_F=\hbar^2(3\pi^2n_0)^{2/3}/(2m)$. The first integrals are

$$\tfrac12\ell^2\varphi'^2=\tfrac25\varphi^{5/2}\ (x>0),\qquad \tfrac12\ell^2\varphi'^2=\tfrac25\varphi^{5/2}-\varphi+\tfrac35\ (x<0).$$

Matching gives $\varphi(0)=3/5$, and since $\lambda=\ell^2\int_0^\infty\varphi''dx=-\ell^2\varphi'(0)$,

$$\lambda=\frac{2}{\sqrt5}\left(\frac35\right)^{5/4}\ell=0.472\,\ell .$$

So $\lambda\propto n_0^{-1/6}$ and the lower bound on the band area grows as $\lambda\omega_p\propto n_0^{1/3}$. In this theory both powers hold at low and high density, with no crossover.

**What light sees below $\omega_p$.** Let p-polarised light arrive at angle $\theta$ from the normal, and write $\varepsilon=1-\omega_p^2/\omega^2=-t$. To first order in $\omega d_\perp/c$, one face absorbs $\frac12\varepsilon_0\omega(1-1/\varepsilon)\,\mathrm{Im}\,d_\perp|E_\perp|^2$ per area, where $E_\perp$ is the outer normal field. The Fresnel field and the incident flux give the absorbed fraction

$$A=\frac{4\omega}{c}\,\mathrm{Im}\,d_\perp\,G,\qquad G=\frac{t(t+1)\sin^2\theta\cos\theta}{t^2\cos^2\theta+\sin^2\theta+t}.$$

Near normal incidence $G\to\theta^2$; at grazing incidence $G\to t\cos\theta$. At $\theta=\pi/4$, $G=(1-\omega^2/\omega_p^2)/\sqrt2$, and therefore

$$A=\frac{2\sqrt2\,\omega}{c}\,\mathrm{Im}\,d_+ .$$

This starts as $2\sqrt2\,\gamma\omega^2/c$. It vanishes as $(\omega_p-\omega)^2$ if $\mathrm{Im}\,d_\perp$ has a simple zero at $\omega_p$.

**A ceiling on the photoyield.** Let each absorbed photon release at most one electron, so the yield $Y$ per incident photon obeys $Y\le A$. With vacuum wavelength $\Lambda=2\pi c/\omega$ and $\Lambda_p=2\pi c/\omega_p$, the rule for $d_+$ gives, at $\theta=\pi/4$,

$$\int_{\Lambda_p}^\infty Y\,d\Lambda\le2\sqrt2\,\pi^2(x_0-\lambda).$$

**Numbers for a model contact metal.** Consider a jellium contact film, thick enough for its faces to be independent, with assumed density 6 × 10²² cm⁻³. Take $\lambda$ from Thomas–Fermi theory and assume the response

$$\frac{d_\perp}{\lambda}=\frac{2+2s+s^2}{1+\frac32s+\frac94s^2+2s^3+s^4},\qquad s=-\frac{i\omega}{\omega_p}.$$

Its poles lie in the lower half of the $\omega$ plane, and with $w=\omega/\omega_p$,

$$\frac{\mathrm{Im}\,d_\perp}{\lambda}=\frac{w(1-w^2)}{w^8-\frac12w^6+\frac{17}{16}w^4-\frac94w^2+1},$$

which has the required signs. The denominator is positive because it is the squared modulus of the one above. Here $x_0=2\lambda$, with $d_\perp/\lambda\simeq2+iw+2w^2$ at low frequency and $-w^{-2}-\frac14w^{-4}$ at high frequency.

| Model quantity | Value |
|---|---|
| $\hbar\omega_p$ | 9.10 eV |
| $\lambda$ | 0.0339 nm |
| $x_0$ | 0.0678 nm |
| crossover $\hbar\omega_c$ | 6.43 eV |
| peak of $\mathrm{Im}\,d_\perp$ | 7.69 eV |
| $\mathrm{Im}\,d_\perp$ at the peak | 0.627 nm |
| $A$ there, $\theta=\pi/4$ | 1.97 % |
| ceiling on $\int Y\,d\Lambda$ | 0.946 nm |

In units of $\frac\pi2\lambda\omega_p^2$, the first sum rule receives 1.11 from below $\omega_p$ and −0.110 from above. Stopping the integral at $\omega_p$ would therefore overestimate $\lambda$. The integral of $A$ over $\Lambda>\Lambda_p$ is 0.892 nm, which leaves the ceiling intact.